# Projected-commutator DIIS: a thin, gauge-invariant residual for self-consistent exact exchange: test program

```python
"""Projected-commutator DIIS: test of the thin, gauge-invariant SCF residual.

Result under test: for occupied orbitals Psi (n x N, orthonormal), P = Psi Psi^+,
and fixed orthonormal reference orbitals Ref, the matrices P Ref and
R = [H,P] Ref do not depend on rotations of Psi.  With s the smallest singular
value of Psi^+ Ref and C = [H,P],
    s^2/2 <= |R|^2/|C|^2 <= 1 - s^2/2     (Frobenius norms),
so R = 0 is equivalent to C = 0 whenever s > 0.
Mixing P_k Ref mixes the density matrices P_k, up to second-order errors
when the result is turned back into a projector.
All energies are in hartree; the basis is Loewdin-orthonormalised.
"""
import numpy as np
from scipy.linalg import expm
from pyscf import gto, scf, dft

norm = np.linalg.norm
rng = np.random.default_rng(7)


def random_unitary(size, gen, is_complex=False):
    a = gen.normal(size=(size, size))
    if is_complex:
        a = a + 1j * gen.normal(size=(size, size))
    return np.linalg.qr(a)[0]


def commutator(h, p):
    return h @ p - p @ h


def thin_residual(h_orb, orb, ref):
    """[H,P] Ref from H applied to the occupied orbitals only."""
    return h_orb @ (orb.conj().T @ ref) - orb @ (h_orb.conj().T @ ref)


def smallest_overlap(orb, ref):
    return np.linalg.svd(orb.conj().T @ ref, compute_uv=False)[-1]


def span_projector(vectors):
    q = np.linalg.qr(vectors)[0]
    return q @ q.conj().T


# ---------- molecule, integrals and reference orbitals ----------
geometry = [("C", (0.0, 0.0, 0.0)), ("O", (0.0, 0.0, 1.2)),
            ("H", (0.0, 0.94, -0.59)), ("H", (0.0, -0.94, -0.59))]
mol = gto.M(atom=geometry, basis="6-31g", unit="Angstrom", verbose=0)
n_occ = mol.nelectron // 2
overlap = mol.intor("int1e_ovlp")
w, v = np.linalg.eigh(overlap)
s_half = (v * np.sqrt(w)) @ v.T
s_inv_half = (v / np.sqrt(w)) @ v.T
n_bas = len(w)
h_core = s_inv_half @ scf.hf.get_hcore(mol) @ s_inv_half
eri = mol.intor("int2e")
for _ in range(4):      # transform one index and cycle the axes
    eri = np.tensordot(eri, s_inv_half, axes=(0, 0))
eri_exchange = np.ascontiguousarray(eri.transpose(0, 3, 1, 2))
eri_coulomb = eri.reshape(n_bas**2, n_bas**2)
eri_exchange = eri_exchange.reshape(n_bas**2, n_bas**2)
build_count = 0


def fock(p):
    global build_count
    build_count += 1
    coulomb = (eri_coulomb @ p.ravel()).reshape(n_bas, n_bas)
    exchange = (eri_exchange @ p.ravel()).reshape(n_bas, n_bas)
    f = h_core + 2 * coulomb - exchange
    return (f + f.T) / 2


pbe = dft.RKS(mol)
pbe.xc = "PBE"
pbe.grids.level = 1
pbe.conv_tol = 1e-9
pbe.kernel()
assert pbe.converged
ref = s_half @ pbe.mo_coeff[:, :n_occ]
ref = np.linalg.qr(ref)[0]

hf = scf.RHF(mol)
hf.conv_tol = 1e-12
e_solver = hf.kernel()
assert hf.converged

# ---------- thin formula against a dense commutator ----------
f_old = fock(ref @ ref.T)
eps_old, c_old = np.linalg.eigh(f_old)
orb = c_old[:, :n_occ]
sign = f_old - 0.5 * (eps_old[n_occ - 1] + eps_old[n_occ]) * np.eye(n_bas)
for _ in range(60):     # Newton iteration for the matrix sign function
    sign = 0.5 * (sign + np.linalg.inv(sign))
p_dense = 0.5 * (np.eye(n_bas) - sign)
h_new = fock(p_dense)
rotated = orb @ random_unitary(n_occ, rng, True)
r_dense = commutator(h_new, p_dense) @ ref
r_thin = thin_residual(h_new @ rotated, rotated, ref)
phi = rotated @ (rotated.conj().T @ ref)
err_phi = norm(phi - p_dense @ ref)
err_r = norm(r_thin - r_dense)
err_span = norm(phi @ np.linalg.inv(phi.conj().T @ phi) @ phi.conj().T - p_dense)
orbital_change = norm(rotated - orb)
raw_a = h_new @ orb - orb @ (orb.T @ h_new @ orb)
raw_b = h_new @ rotated - rotated @ (rotated.conj().T @ h_new @ rotated)
raw_change = norm(raw_b - raw_a) / norm(raw_a)
assert norm(r_dense) > 1e-3
assert max(err_phi, err_r, err_span) < 1e-8
assert orbital_change > 0.1 and raw_change > 0.1

# ---------- norm bounds on random complex matrices ----------
ratios, overlaps = [], []
for _ in range(300):
    a = rng.normal(size=(12, 12)) + 1j * rng.normal(size=(12, 12))
    h = a + a.conj().T
    psi = random_unitary(12, rng, True)[:, :4]
    noise = rng.normal(size=(12, 4)) + 1j * rng.normal(size=(12, 4))
    trial_ref = np.linalg.qr(psi + 0.5 * rng.random() * noise)[0]
    c = commutator(h, psi @ psi.conj().T)
    s = smallest_overlap(psi, trial_ref)
    ratio = norm(c @ trial_ref)**2 / norm(c)**2
    assert s**2 / 2 - 1e-10 <= ratio <= 1 - s**2 / 2 + 1e-10
    ratios.append(ratio)
    overlaps.append(s)

# ---------- singular overlap: zero thin residual, nonzero commutator ----------
h3 = np.array([[0.0, 0.3, 0.0], [0.3, 1.0, 0.0], [0.0, 0.0, 2.0]])
c3 = commutator(h3, np.diag([1.0, 0.0, 0.0]))
r3 = c3 @ np.array([[0.0], [0.0], [1.0]])
assert norm(r3) < 1e-14 and norm(c3) > 0.1


# ---------- self-consistent field runs ----------
def diis_coefficients(residuals):
    """Real coefficients, sum one, minimising the norm of the mixed residual."""
    last = residuals[-1].ravel()
    if len(residuals) == 1:
        return np.ones(1)
    diff = np.array([r.ravel() - last for r in residuals[:-1]]).T
    c = np.linalg.lstsq(diff, -last, rcond=None)[0]
    return np.append(c, 1 - c.sum())


history_length, threshold, max_cycles = 8, 1e-8, 100


def run_scf(mode, gen=None):
    global build_count
    build_count = 0
    orb = ref.copy()
    vectors, residuals, log = [], [], []
    for _ in range(max_cycles):
        if gen is not None:
            orb = orb @ random_unitary(n_occ, gen)
        p = orb @ orb.T
        f = fock(p)
        c = commutator(f, p)
        r = thin_residual(f @ orb, orb, ref)
        energy = np.sum(p * (h_core + f)) + mol.energy_nuc()
        log.append((energy, norm(c), norm(r), smallest_overlap(orb, ref)))
        if norm(c) < threshold:
            break
        if mode == "plain":
            f_next = f
        else:
            if mode == "raw":
                vectors.append(orb)
                residuals.append(f @ orb - orb @ (orb.T @ f @ orb))
            else:
                vectors.append(orb @ (orb.T @ ref))
                residuals.append(c if mode == "full" else r)
            vectors = vectors[-history_length:]
            residuals = residuals[-history_length:]
            coef = diis_coefficients(residuals)
            mixed = sum(a * x for a, x in zip(coef, vectors))
            f_next = fock(span_projector(mixed))
        orb = np.linalg.eigh(f_next)[1][:, :n_occ]
    return np.array(log), build_count, orb


plain, plain_builds, _ = run_scf("plain")
thin, thin_builds, orb_star = run_scf("thin")
scrambled, _, _ = run_scf("thin", np.random.default_rng(11))
full, full_builds, _ = run_scf("full")
raw_runs = [run_scf("raw", np.random.default_rng(k))[0] for k in (21, 22, 23)]
raw_cycles = [len(x) for x in raw_runs]

assert thin[-1, 1] < threshold and full[-1, 1] < threshold
assert abs(thin[-1, 0] - e_solver) < 1e-7
assert len(scrambled) == len(thin)
gauge_energy_change = np.max(np.abs(scrambled[:, 0] - thin[:, 0]))
assert gauge_energy_change < 1e-8
assert len(thin) < len(plain) and len(thin) < min(raw_cycles)
assert abs(len(thin) - len(full)) <= 2
for _, c_norm, r_norm, s in thin:
    ratio = (r_norm / c_norm)**2      # rounding matters once c_norm is tiny
    assert s**2 / 2 - 1e-5 <= ratio <= 1 - s**2 / 2 + 1e-5

# ---------- orders of the mixing errors near self-consistency ----------
p_star = orb_star @ orb_star.T
generators = []
for _ in range(3):
    a = rng.normal(size=(n_bas, n_bas))
    generators.append((a - a.T) / norm(a - a.T))
gauges = [random_unitary(n_occ, rng) for _ in range(3)]
alpha = np.array([1.5, -0.8, 0.3])


def mixing_errors(step):
    orbs = [expm(step * k) @ orb_star for k in generators]
    ps = [x @ x.T for x in orbs]
    comms = [commutator(fock(p), p) for p in ps]
    p_mix = sum(a * p for a, p in zip(alpha, ps))
    r_mix = sum(a * c @ ref for a, c in zip(alpha, comms))
    p_new = span_projector(sum(a * (p @ ref) for a, p in zip(alpha, ps)))
    p_raw = span_projector(sum(a * x @ u for a, x, u in zip(alpha, orbs, gauges)))
    r_new = commutator(fock(p_new), p_new) @ ref
    b_full = np.array([[np.sum(x * y) for y in comms] for x in comms])
    b_thin = np.array([[np.sum((x @ orb_star) * (y @ orb_star))
                        for y in comms] for x in comms])
    return np.array([norm(p_new - p_mix), norm(r_new - r_mix),
                     norm(p_raw - p_mix), norm(2 * b_thin - b_full) / norm(b_full)])


step = 2e-3
err_big, err_small = mixing_errors(step), mixing_errors(step / 2)
orders = np.log2(err_big / err_small)
assert np.all(np.abs(orders - np.array([2, 2, 1, 2])) < 0.25)

# ---------- storage for a large basis (round model sizes) ----------
big_n, big_occ, bytes_complex = 200_000, 500, 16
thin_gb = big_n * big_occ * bytes_complex / 1e9
dense_gb = big_n**2 * bytes_complex / 1e9

# ---------- output ----------
print("Formaldehyde, RHF/6-31G, reference orbitals from PBE/6-31G")
for atom, xyz in geometry:
    print(f"  {atom} position (angstrom): {xyz[0]:.2f} {xyz[1]:.2f} {xyz[2]:.2f}")
print(f"Basis functions n = {n_bas}, occupied orbitals N = {n_occ}")
print(f"Entries: thin residual {n_bas*n_occ}, full commutator {n_bas**2}")
print("One-step test, random complex rotation of the orbitals:")
print(f"  norm of orbital change (dimensionless): {orbital_change:.3f}")
print(f"  relative change of raw residual: {raw_change:.3f}")
print(f"  norm of thin residual (hartree): {norm(r_dense):.6f}")
print(f"  error of P Ref, dimensionless: {err_phi:.1e}")
print(f"  error of thin residual (hartree): {err_r:.1e}")
print(f"  error of recovered projector: {err_span:.1e}")
print(f"Random bound tests: {len(ratios)} cases, all within bounds")
print(f"  smallest overlap s from {min(overlaps):.3f} to {max(overlaps):.3f}")
print(f"  |R|^2/|C|^2 from {min(ratios):.3f} to {max(ratios):.3f}")
print(f"Singular-overlap example (hartree): |C| = {norm(c3):.4f}, |R| = {norm(r3):.1e}")
print(f"DIIS history {history_length}, threshold on |C| {threshold:.0e} hartree")
print("Projected-commutator DIIS: cycle, E, |C|, |R| (hartree), s")
for i, (e, c_norm, r_norm, s) in enumerate(thin[:18], 1):
    print(f"  {i:2d} {e:.9f} {c_norm:.3e} {r_norm:.3e} {s:.6f}")
print(f"Independent RHF solver energy (hartree): {e_solver:.9f}")
print(f"Largest energy change under random gauges (hartree): {gauge_energy_change:.1e}")
print(f"Plain iteration: cycles {len(plain)}, Fock builds {plain_builds}, "
      f"final |C| {plain[-1, 1]:.1e} hartree")
print(f"Projected DIIS: cycles {len(thin)}, Fock builds {thin_builds}")
print(f"Full-commutator DIIS (mixes P Ref, then rebuilds the Fock matrix): cycles {len(full)}, Fock builds {full_builds}")
print(f"Raw-orbital DIIS, three random gauges: cycles {raw_cycles} (cap {max_cycles})")
print(f"Mixing errors at step {step:.0e} and half step, with observed order:")
labels = ["projector, fixed gauge", "residual, fixed gauge (hartree)",
          "projector, random gauges", "Gram matrix, relative"]
for label, a, b, order in zip(labels, err_big, err_small, orders):
    print(f"  {label}: {a:.3e} {b:.3e} order {order:.3f}")
print(f"Storage model: n = {big_n}, N = {big_occ}, {bytes_complex} bytes per entry")
print(f"  thin {thin_gb:.1f} GB, dense {dense_gb:.1f} GB, ratio {dense_gb/thin_gb:.0f}")
print("OK")
```

Printed output:

```
Formaldehyde, RHF/6-31G, reference orbitals from PBE/6-31G
  C position (angstrom): 0.00 0.00 0.00
  O position (angstrom): 0.00 0.00 1.20
  H position (angstrom): 0.00 0.94 -0.59
  H position (angstrom): 0.00 -0.94 -0.59
Basis functions n = 22, occupied orbitals N = 8
Entries: thin residual 176, full commutator 484
One-step test, random complex rotation of the orbitals:
  norm of orbital change (dimensionless): 4.397
  relative change of raw residual: 1.518
  norm of thin residual (hartree): 0.033348
  error of P Ref, dimensionless: 4.9e-15
  error of thin residual (hartree): 2.3e-14
  error of recovered projector: 5.2e-15
Random bound tests: 300 cases, all within bounds
  smallest overlap s from 0.024 to 1.000
  |R|^2/|C|^2 from 0.261 to 0.500
Singular-overlap example (hartree): |C| = 0.4243, |R| = 0.0e+00
DIIS history 8, threshold on |C| 1e-08 hartree
Projected-commutator DIIS: cycle, E, |C|, |R| (hartree), s
   1 -113.793927867 1.913e-01 1.353e-01 1.000000
   2 -113.806010777 4.717e-02 3.335e-02 0.998906
   3 -113.806876918 2.790e-02 1.972e-02 0.998853
   4 -113.807214859 6.190e-03 4.375e-03 0.998596
   5 -113.807239576 1.500e-03 1.060e-03 0.998519
   6 -113.807242410 3.061e-04 2.163e-04 0.998466
   7 -113.807242530 8.202e-05 5.798e-05 0.998460
   8 -113.807242540 2.372e-05 1.677e-05 0.998458
   9 -113.807242540 1.637e-06 1.157e-06 0.998458
  10 -113.807242540 2.266e-07 1.602e-07 0.998458
  11 -113.807242540 3.424e-08 2.422e-08 0.998458
  12 -113.807242540 5.192e-09 3.671e-09 0.998458
Independent RHF solver energy (hartree): -113.807242540
Largest energy change under random gauges (hartree): 1.7e-13
Plain iteration: cycles 85, Fock builds 85, final |C| 9.1e-09 hartree
Projected DIIS: cycles 12, Fock builds 23
Full-commutator DIIS (mixes P Ref, then rebuilds the Fock matrix): cycles 12, Fock builds 23
Raw-orbital DIIS, three random gauges: cycles [98, 80, 82] (cap 100)
Mixing errors at step 2e-03 and half step, with observed order:
  projector, fixed gauge: 9.354e-07 2.339e-07 order 2.000
  residual, fixed gauge (hartree): 2.752e-06 6.879e-07 order 2.000
  projector, random gauges: 1.793e-03 8.967e-04 order 1.000
  Gram matrix, relative: 3.186e-08 7.964e-09 order 2.000
Storage model: n = 200000, N = 500, 16 bytes per entry
  thin 1.6 GB, dense 640.0 GB, ratio 400
OK
```
